# Largest percolating probe in silica from periodic Delaunay voids and union-find

During dry oxidation of silicon near 1273 K, oxygen molecules must cross the silica film already grown before they can react at the interface. Silica is an open network, and its cavities are large compared with the passages between them. In the first model glass treated below, the largest cavity has its centre 0.3146 nm from the nearest oxygen centres. With an oxygen radius of 0.135 nm, and with silicon left out, it holds a sphere of diameter $2(0.3146-0.135)=0.359$ nm, enough for O$_2$ at a rough diameter of 0.35 nm. The largest sphere that can travel through the same frozen structure has a diameter of 0.206 nm. Cavity size says what can be stored; transport needs the narrowest place on the best route.

## The quantity to be found

Let the oxygen atoms be equal hard spheres of radius $r_O$ with centres $\mathbf p_k$, repeated periodically in a cube of side $L$. Silicon is left out for now. Define

$$d(\mathbf x)=\min_k|\mathbf x-\mathbf p_k| ,$$

where $k$ runs over all periodic images. A spherical probe of radius $r$ fits at $\mathbf x$ if $d(\mathbf x)\ge r_O+r$. It percolates if its centre can follow an unbounded path on which this holds throughout. The critical distance $D_c$ is the largest value of the smallest $d$ along such a path, so the largest percolating diameter is

$$2r_c=2(D_c-r_O).$$

The oxygen radius enters by subtraction alone, so one geometrical calculation serves every choice of $r_O$.

$D_c$ is stable against small errors in the structure. If every centre moves by at most $\delta$, the triangle inequality changes $d(\mathbf x)$ by at most $\delta$ at every point. The smallest $d$ on any path, and hence $D_c$, also changes by at most $\delta$.

A first scheme is to lay a grid over the cell, keep the points with $d\ge s$, and look for a connected route. Its resolution is poor. Let cubic voxels of side $h$ be represented by their centres, joined across shared faces. Any point on the line between neighbouring centres is within $h/2$ of one of them, so a winding chain at level $s$ proves $D_c\ge s-h/2$. Conversely, a continuous path at level $D_c$ runs through voxels whose centres are within $\sqrt3h/2$ of it. The grid therefore must wind at $s\le D_c-\sqrt3h/2$ and must be blocked at $s>D_c+h/2$. For $h=0.0223$ nm the window is 0.030 nm wide. The grid is a good independent check, but a network adapted to the atoms removes this error.

## Why a network of voids is sufficient

The Voronoi cell of an atom contains the points nearer to it than to any other atom. Cells meet in flat facets, facets in edges, and edges in vertices. For atoms in general position each vertex is the circumcentre of a Delaunay tetrahedron, that is, of four atoms whose common sphere has no atom inside. These vertices are the voids. Restricting the probe to Voronoi edges might seem to discard better routes, so this must be ruled out.

Take an unbounded path with $d\ge s>0$. By lowering $s$ by an arbitrarily small amount we may replace it by a path of straight pieces with finitely many in each bounded region. This does not affect the final threshold, because the network has finitely many distinct edge weights.

First consider a piece inside the cell of atom $\mathbf a$, between two points of the cell boundary. Project it radially from $\mathbf a$ onto the boundary. The projection is continuous because the path never touches $\mathbf a$. It leaves the end points fixed, and it does not reduce $d$, which inside this cell is the distance from $\mathbf a$. After discarding any initial part before the first cell boundary, the whole path lies on facets.

Now take a facet between atoms $\mathbf a$ and $\mathbf b$. If $\rho$ is the distance, within its plane, from the midpoint of $\mathbf{ab}$, then

$$d^2=\tfrac14|\mathbf a-\mathbf b|^2+\rho^2 .$$

The forbidden part, $d<s$, is the intersection of a disc with a convex polygon, and is therefore convex. Suppose the path enters the facet at $\mathbf p$ and leaves at $\mathbf q$, both on the perimeter. Two arcs of the perimeter join them. If each arc contained a forbidden point, the chord between those points would be forbidden by convexity. That chord separates $\mathbf p$ from $\mathbf q$ within the polygon, or contains one of them, so the allowed path would have to meet it. This is a contradiction. At least one arc is free, and the path can follow it.

The path now runs along Voronoi edges with $d\ge s$. Every edge that it traverses from end to end has a smallest $d$ of at least $s$. Thus an allowed route in space implies an allowed route in the network. The converse is immediate, since network edges are themselves paths in space. The network gives $D_c$ without discretization error.

The argument uses equal radii. For unequal spheres the surfaces of equal clearance are curved, and the flat facets no longer describe them.

## The bottleneck on one edge

Each Voronoi edge is dual to a Delaunay triangle and joins the circumcentres $\mathbf c_1,\mathbf c_2$ of the two tetrahedra sharing it. The obvious weight is the circumradius $\rho_f$ of the triangle, the radius of the ring formed by its three atoms. This is not generally right.

All points of the edge are equidistant from the three atoms, so the edge lies on the line normal to the triangle through the triangle's circumcentre. At signed height $z$ above the plane,

$$d^2=\rho_f^2+z^2,\qquad R_i^2=\rho_f^2+z_i^2,$$

where $R_i$ and $z_i$ belong to the two ends. If $z_1$ and $z_2$ have opposite signs, the edge crosses the plane and the minimum is $\rho_f$. If they have the same sign, the edge never reaches $z=0$ and the minimum is at the nearer end. Hence

$$w=\begin{cases}\rho_f,& z_1z_2\le0,\\ \min(R_1,R_2),& z_1z_2>0.\end{cases}$$

Both cases are contained in one instruction: $w$ is the distance from any atom of the triangle to the segment $\mathbf c_1\mathbf c_2$.

Using $\rho_f$ everywhere can lower weights but cannot raise them, so the resulting threshold is a lower bound on $D_c$. In the three glasses, between 35% and 38% of the faces have both voids on one side. The threshold nevertheless agrees with the correct one to the 0.0001 nm printed. The shortcut did no harm to the threshold in these samples; this does not show that it is safe for every structure. The correct weight costs no more to compute.

## Making the tessellation periodic

A Delaunay routine for finite point sets would put artificial boundaries on the cell. Instead, triangulate the home cell together with its 26 neighbours and keep the tetrahedra that have at least one home atom. A circumsphere of radius $R$ through a home atom reaches at most $2R$ from it. If $2R<L$ for every kept tetrahedron, the sphere lies inside the region covered by images, and no missing atom could fall in it. Here the largest $R$ is 0.3306 nm and $L=1.4264$ nm, so $2R=0.661$ nm meets the condition.

The kept list contains translated copies. Write each vertex as an atom label and an integer cell vector, sort the vertices, and subtract the cell vector of the first from all four. Copies then acquire the same key. Do the same for each triangular face. Suppose the first vertex of a face lies in cell $\mathbf b_1$ when seen from tetrahedron 1, and in cell $\mathbf b_2$ when seen from tetrahedron 2. For the faces to coincide, tetrahedron 2 must be moved by

$$\mathbf g=\mathbf b_1-\mathbf b_2 .$$

This integer vector is stored with the edge from void 1 to void 2.

Each tetrahedron has four faces, each shared by two tetrahedra, so there are twice as many edges as voids. The first glass has 858 voids and 1716 edges. As tests of the construction, the volumes of the tetrahedra add up to $L^3$, and each face has two owners.

Some crystals have more than four atoms on a common empty sphere, and then the tetrahedra are not unique. In the face-centred cubic lattice, for example, six atoms surround each octahedral void. Moving the atoms slightly removes the tie. The displacement bound derived above limits the resulting error in $D_c$.

## Connectivity that remembers the cell

Sort the edges by decreasing $w$ and add them one at a time. At any stage the network contains the routes open to a probe whose centre needs a distance equal to the current weight. Union-find stores each connected cluster as a tree with one root, so joining clusters is cheap.

Ordinary union-find answers whether two voids are connected. Percolation requires more. Joining a void to one near the opposite wall is not sufficient either: a cluster may touch both walls at places that do not match under translation, and then the route may stop at the next cell, unless another cluster continues it there. The cluster must reach a translated copy of itself.

Conversely, this is necessary. An unbounded network route visits infinitely many copies of a finite number of voids. It must visit two copies of the same void, and the section between them is a winding loop. Repeating that loop gives an unbounded route.

Let $(i,\mathbf n)$ denote void $i$ in cell $\mathbf n$. For each void, store an integer offset $\mathbf o_i$ such that

$$(i,\mathbf o_i)\sim(r_i,\mathbf 0),$$

where $r_i$ is its root and $\sim$ means connected. A new edge says $(i,\mathbf n)\sim(j,\mathbf n+\mathbf g)$. Setting $\mathbf n=\mathbf o_i$ gives

$$(r_i,\mathbf0)\sim(j,\mathbf o_i+\mathbf g).$$

Translating the stored relation for $j$ by $\mathbf o_i+\mathbf g-\mathbf o_j$ gives

$$(j,\mathbf o_i+\mathbf g)\sim(r_j,\mathbf v),\qquad
\mathbf v=\mathbf o_i+\mathbf g-\mathbf o_j .$$

Therefore $(r_i,\mathbf0)\sim(r_j,\mathbf v)$. There are three cases:

- If the roots differ, attach $r_j$ to $r_i$ with offset $\mathbf v$. If the tree is attached the other way round, the offset is $-\mathbf v$.
- If the roots agree and $\mathbf v=\mathbf0$, the edge closes an ordinary ring.
- If the roots agree and $\mathbf v\ne\mathbf0$, the root is connected to its own image. The current $w$ is $D_c$.

When a path to a root is shortened, the offsets along it are added. Before the first nonzero $\mathbf v$, every edge agrees with the stored offsets, so no loop can connect a void to its translated copy. The first such loop therefore marks the threshold, not merely one percolating route. If $E$ is the number of edges, sorting costs of order $E\log E$ operations and dominates the union-find stage for large $E$.

The vectors $\mathbf v$ collected within one cluster, including those of clusters merged into it, also give the dimension of transport through that cluster. One independent vector means a channel along one direction, two a layer, and three a network open in all directions.

## Crystals with known bottlenecks

Three crystals test the method against geometry. For a face-centred cubic lattice of edge $a$, the windows are equilateral triangles of side $a/\sqrt2$, with circumradius $a/\sqrt6$. At $a=0.4$ nm this is 0.1633 nm, and the network gives the same to four decimals.

In a body-centred cubic lattice the Delaunay faces have sides $a$, $\sqrt3a/2$, $\sqrt3a/2$. Their area is $\frac12a\sqrt{\frac34a^2-\frac14a^2}=a^2/(2\sqrt2)$. The circumradius, the product of the sides divided by four times the area, is

$$D_c=\frac{\frac34a^3}{4a^2/(2\sqrt2)}=\frac{3\sqrt2}{8}a .$$

For $a=0.4$ nm this is 0.21213 nm; the network gives 0.21215 nm with slightly displaced atoms.

In ideal cristobalite with straight Si–O–Si links, the large cages are joined through regular hexagons of oxygen. Second-neighbour silicon atoms are $a/\sqrt2$ apart. Oxygen atoms sit halfway along the two links to their common neighbour, so their spacing is half as large, $a\sqrt2/4$. A regular hexagon has a circumradius equal to its side. With $a=L/2=0.7132$ nm, $D_c=0.2522$ nm; the network gives 0.2521 nm.

## Three model glasses

The glass cells each contain 64 SiO$_2$ units at 2.20 g/cm$^3$, a rough density for vitreous silica. They start as cristobalite. A bond switch exchanges neighbours between two linked silicon atoms while keeping four oxygens per silicon and two silicons per oxygen. Twelve switches are forced, each the lower in energy of two candidates; 60 more are tried and kept if the energy falls.

The energy is a sum of springs $\frac12k(\ell-\ell_0)^2$. For linked Si–O, linked Si–Si and O–O within a tetrahedron, $\ell_0$ is 0.161, 0.309 and 0.263 nm, and $k$ is 2700, 400 and 800 eV/nm$^2$. Other Si–Si, Si–O and O–O pairs repel below 0.38, 0.33 and 0.30 nm with $k=400$ eV/nm$^2$. These are model parameters, not a fitted silica potential.

| Glass | $D_c$ (nm) | Probe diameter (nm) | $D$ for three directions (nm) |
|---|---:|---:|---:|
| 1 | 0.2380 | 0.206 | 0.2308 |
| 2 | 0.2367 | 0.203 | 0.2340 |
| 3 | 0.2484 | 0.227 | 0.2267 |

For the first glass the arithmetic is $2(0.2380-0.135)=0.206$ nm. The grid check winds at 0.2187 nm and is blocked at 0.2491 nm, as the bounds require; the other two glasses pass the same test.

The mean $D_c$ is 0.241 nm, with a sample standard deviation of 0.006 nm. The mean probe diameter is 0.212 nm, or 2.12 Å. With rough diameters of 0.27 nm for H$_2$O, 0.29 nm for H$_2$ and 0.35 nm for O$_2$, none of these molecules percolates as a rigid sphere in any of the three frozen samples.

In an infinite, statistically isotropic network the thresholds for one and for three directions are expected to coincide; in these small cells they do not. In glass 3 a channel opens along one direction at 0.2484 nm, but transport in three directions waits until 0.2267 nm. Averaging the last column gives 0.2305 nm and a probe diameter of $2(0.2305-0.135)=0.191$ nm. The choice between a first channel and a three-dimensional network thus moves the mean diameter by 0.021 nm. A modest enlargement does not close the gap. With unselected switches at equal density, three 64-unit cells gave mean thresholds of 0.240 and 0.232 nm for one and three directions, and one 216-unit cell gave 0.243 and 0.234 nm. Much larger cells and more samples would be needed for a bulk threshold.

## What the frozen spheres leave out

Silicon can be bracketed without unequal-sphere geometry. If its radius does not exceed $r_O$, its true obstruction lies between no silicon and silicon spheres as large as oxygen. Including the latter leaves the first two thresholds unchanged to 0.0001 nm and lowers the third from 0.2484 to 0.2476 nm. The oxygen radius matters more: at fixed structures, raising it to 0.150 nm lowers the mean probe diameter to 0.182 nm.

The sensitivity to thermal displacements was sampled by moving the oxygens of glass 1 independently, with an assumed rms of 0.012 nm along each axis. This is a modest amplitude: a Debye estimate for silica at 1273 K gives about 0.02 nm, so the range below does not represent the full motion at the oxidation temperature. Six snapshots gave $D_c$ between 0.230 and 0.243 nm, around a static value of 0.238 nm. Real vibrations are correlated, and a molecule can pass through successive openings that never coexist. The snapshots do not describe that process.

A molecule can also push the network apart. For a size estimate, treat the glass as an isotropic elastic medium with shear modulus $\mu=31$ GPa, a rough value for silica. Widen a spherical cavity of radius $r_c$ by $u$. The displacement at radius $s$ is $u r_c^2/s^2$, so the radial strain is $-2ur_c^2/s^3$ and each of the two tangential strains is $ur_c^2/s^3$. Their sum is zero: there is no volume strain, and the energy density is $\mu$ times the sum of squared strains. Thus

$$E=\int_{r_c}^{\infty}\mu\frac{6u^2r_c^4}{s^6}\,4\pi s^2\,ds
=24\pi\mu u^2r_c^4\frac{1}{3r_c^3}=8\pi\mu r_cu^2 .$$

For O$_2$, $r_c=0.106$ nm and $u=0.175-0.106=0.069$ nm, giving 2.5 eV. The corresponding costs are 0.43 eV for H$_2$O and 0.78 eV for H$_2$. This order follows only from the assumed diameters and is opposite to experiment, where H$_2$ diffuses in silica with an activation energy of roughly 0.45 eV and transport in wet oxidation has roughly 0.7–0.8 eV; water also binds to and reacts with the network. Since $u/r_c=0.65$ for O$_2$, linear elasticity is far outside its small-strain regime. The choice of cavity radius is also a convention: measuring to the oxygen centres, at the same $u$, would multiply the energy by $0.241/0.106=2.3$.

The shape of O$_2$ matters as much. A capsule with a rough axis length of 0.12 nm and the volume of the 0.35 nm sphere has a width of 0.299 nm. If it passes end-on, the same formula gives 0.98 eV. At 1273 K, $k_BT=0.110$ eV, so the factor $e^{-E/k_BT}$ changes from about $2\times10^{-10}$ for the sphere to $1\times10^{-4}$ for the capsule. These factors omit the entropy lost on alignment and are not diffusion coefficients.

In real dry oxidation O$_2$ does cross the film, with an activation energy of roughly 1.2 eV. A rigid network with a rigid spherical molecule does not reproduce this crossing in the model glasses. With the first-channel radius measured to the oxygen surfaces, the elastic estimates for O$_2$, 0.98 and 2.5 eV, lie on either side of that energy. With the mean three-direction radius of 0.0955 nm they become 1.4 and 2.9 eV, and both lie above it. The estimates give an order of magnitude, not a prediction. The glasses themselves are also crude. They keep 77–80% of the Si–O–Si links of the starting cristobalite, their mean Si–O lengths are 2–3% above the 0.161 nm target, and their spring energies are 1.2–1.9 eV per SiO$_2$. The unswitched network, relaxed with the same springs, has $D_c\approx0.225$ nm, so changing about a fifth of the links already moves $D_c$ by about 0.016 nm, more than the scatter between the three glasses. Whether the mean has converged in the number of switches remains open, because its value after more switches and annealing was not calculated.

The thermal wavelengths at 1273 K are 0.035 nm for H$_2$ and 0.009 nm for O$_2$, or 16% and 4% of the mean probe diameter. A classical centre is therefore a poorer approximation for H$_2$, whose zero-point energy in a tight passage is omitted. For ions the omissions are larger in kind: charge, binding to the network and local rearrangement are absent, so an ionic radius below $r_c$ establishes a geometrical route past the frozen oxygen spheres, not a mobility. The numerical output below gives the remaining values for each glass.

## Calculated quantities

```
density 2.20 g/cm3, SiO2 units 64, cell side 1.4264 nm
oxygen radius 0.135 nm, temperature 1273 K, shear modulus 31 GPa
fcc: D_c network 0.16333 nm, geometry 0.16330 nm
bcc: D_c network 0.21215 nm, geometry 0.21213 nm
cristobalite O: D_c network 0.25213 nm, geometry 0.25216 nm
bond switches: forced 12, downhill trials 60; voxel side 0.0223 nm
glass 1: Si-O 0.1658 +- 0.0043 nm, Si-O-Si 155.8 +- 14.5 deg
  links changed 29 of 128, spring energy 1.719 eV per SiO2
  voids 858, faces 1716, voids on one side of face 659, open at D_c 539
  largest void R 0.3146 nm; D for 1,2,3 directions 0.2380 0.2313 0.2308 nm
  D_c from face circumradii only 0.2380 nm, with Si as equal spheres 0.2380 nm
  flood fill: winds at 0.2187 nm, blocked at 0.2491 nm
  probe diameter 0.2059 nm, largest listed molecule: none
glass 2: Si-O 0.1644 +- 0.0036 nm, Si-O-Si 153.8 +- 13.8 deg
  links changed 26 of 128, spring energy 1.169 eV per SiO2
  voids 857, faces 1714, voids on one side of face 639, open at D_c 634
  largest void R 0.3153 nm; D for 1,2,3 directions 0.2367 0.2350 0.2340 nm
  D_c from face circumradii only 0.2367 nm, with Si as equal spheres 0.2367 nm
  flood fill: winds at 0.2174 nm, blocked at 0.2479 nm
  probe diameter 0.2034 nm, largest listed molecule: none
glass 3: Si-O 0.1658 +- 0.0039 nm, Si-O-Si 154.7 +- 13.7 deg
  links changed 27 of 128, spring energy 1.862 eV per SiO2
  voids 854, faces 1708, voids on one side of face 601, open at D_c 393
  largest void R 0.3306 nm; D for 1,2,3 directions 0.2484 0.2316 0.2267 nm
  D_c from face circumradii only 0.2484 nm, with Si as equal spheres 0.2476 nm
  flood fill: winds at 0.2291 nm, blocked at 0.2596 nm
  probe diameter 0.2268 nm, largest listed molecule: none
mean D_c 0.2410 nm, sample standard deviation 0.0064 nm
mean probe diameter 0.2121 nm = 2.121 angstrom
mean probe diameter if oxygen radius is 0.150 nm: 0.1821 nm
thermal rms displacement per axis 0.012 nm, snapshots 6
  glass 1 D_c over snapshots: mean 0.2370, min 0.2304, max 0.2428 nm
thermal energy kT 0.1097 eV
H2O: diameter 0.27 nm, radial growth 0.0290 nm, dilation 0.433 eV, exp(-E/kT) 1.94e-02
H2: diameter 0.29 nm, radial growth 0.0390 nm, dilation 0.783 eV, exp(-E/kT) 7.95e-04
O2: diameter 0.35 nm, radial growth 0.0690 nm, dilation 2.452 eV, exp(-E/kT) 1.95e-10
O2 as capsule of equal volume: axis 0.12 nm, width 0.2991 nm, dilation 0.977 eV
H2 thermal wavelength 0.0345 nm
O2 thermal wavelength 0.0087 nm
```
